**Weak-collision efficiency: exponential model and silane**

The program tests the low-pressure efficiency $\beta=[a/(a+b)]^2$, where $a$ is the decay energy of exponential downward jumps, $b=F_EkT$, and $F_E$ is the integral of the Boltzmann population above threshold divided by $kT$ times its value at threshold. For an exponential population it asserts that the closed solution satisfies the steady-state equation, and that a discretized collision cascade reproduces the efficiency, the population profile and the mean-transfer relation. It also asserts that the slowest decay rate of a bounded ladder agrees with the formula within 0.5 %. For silane, with RHF/6-31G* harmonic frequencies, it asserts that the Boltzmann population above threshold from the smooth state density agrees with a direct level count within 10 %. At 900 K the formula gives 0.0874 and the cascade with the full state density 0.0868, within the asserted 5 %. Setting $F_E=1$ gives 0.1158, and the program asserts that this misses the cascade result by more than 15 %. The remaining output sizes the effects of pressure, frequencies, rotation, threshold, temperature, jump energy and jump law. For rotation it gives only the change in $F_E$ and the efficiency; active rotation also raises the strong-collision rate, so that the weak-collision rate grows about ninefold.

## Numerical verification

```python
# Result under test: low-pressure weak-collision efficiency
#     efficiency = (a / (a + b))**2,   b = F_E * kT
# a    : decay energy of the exponential law for downward jumps
# f(E) : Boltzmann population, state density times exp(-E/kT)
# F_E  : integral of f above threshold / (kT * f(threshold))
# The law is exact if f is exponential around threshold. It is tested on such
# a model and then on silane with its full harmonic state density.
# Energies are in eV unless a name or a label says otherwise.
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.interpolate import CubicSpline
from scipy.linalg import eigh
from scipy.optimize import minimize_scalar
from pyscf import gto, scf
from pyscf.hessian import thermo


def efficiency_formula(a, b):
    return (a / (a + b))**2


def exponential_down(a):
    return lambda gap: np.exp(-gap / a)


def cascade(ln_f, threshold, width, down_shape, react=None, cells=50):
    """Solve the collision cascade directly from its jump probabilities.

    Far below threshold lies a thermal reservoir. react(E) is the probability
    that an excited molecule reacts before its next collision (default 1).
    Returns efficiency, energies and population relative to Boltzmann.
    """
    step = width / cells
    n_below, n_above = 16 * cells, 12 * cells
    energy = threshold + (np.arange(-n_below, n_above) + 0.5) * step
    n = energy.size
    weight = down_shape(np.abs(energy[:, None] - energy[None, :])) * step
    down_total = down_shape(np.arange(20000) * step).sum() * step
    log_pop = ln_f(energy)
    up = weight * np.exp(log_pop[None, :] - log_pop[:, None])
    norm = np.empty(n)
    for i in reversed(range(n)):
        norm[i] = down_total / (1 - (up[i, i + 1:] / norm[i + 1:]).sum())
    lower = np.tri(n, dtype=bool)
    jump = np.where(lower, weight / norm[:, None], up / norm[None, :])
    assert norm.min() > 0 and jump.min() >= 0
    to_reservoir = 1 - jump.sum(axis=1)
    above = np.arange(n) >= n_below
    reacts = np.zeros(n)
    reacts[above] = 1.0 if react is None else react(energy[above])
    stays = 1 - reacts
    h = np.linalg.solve(np.eye(n) - stays[:, None] * jump,
                        stays * to_reservoir)
    arriving = jump @ h + to_reservoir
    pop = np.exp(log_pop - log_pop[n_below])
    value = (pop * reacts * arriving).sum() / pop[above].sum()
    return value, energy, h


# ---- exponential population: the closed solution and its consequences ----
worst_beta = worst_h = worst_transfer = worst_residual = 0.0
for a in (0.4, 1.0, 3.0):
    b = 1.0
    g = 1 / (1 / a + 1 / b)

    def steady(depth):
        return np.exp(depth / b) - b / (a + b)

    for depth in (0.0, 0.3, 1.5, 4.0):
        from_higher = quad(lambda u: np.exp(-(depth - u) / a) * steady(u),
                           0, depth)[0]
        from_lower = quad(lambda u: np.exp(-(u - depth) / g) * steady(u),
                          depth, depth + 45 * a, limit=200)[0]
        residual = (from_higher + from_lower) / (a + g) / steady(depth) - 1
        worst_residual = max(worst_residual, abs(residual))
    beta, energy, h = cascade(lambda e: -e / b, 0.0, b, exponential_down(a))
    worst_beta = max(worst_beta, abs(beta / efficiency_formula(a, b) - 1))
    below = energy < 0
    profile = 1 - b / (a + b) * np.exp(energy[below] / b)
    worst_h = max(worst_h, np.abs(h[below] - profile).max())
    gain = quad(lambda x: x * np.exp(-x / g), 0, 45 * g)[0]
    drop = quad(lambda x: x * np.exp(-x / a), 0, 45 * a)[0]
    mean_transfer = (gain - drop) / (a + g)
    relation = beta / (1 - np.sqrt(beta)) / (-mean_transfer / b)
    worst_transfer = max(worst_transfer, abs(relation - 1))
assert worst_residual < 1e-7
# The grid step is up to a/20, which leaves errors of second order in it.
assert worst_beta < 5e-3 and worst_h < 5e-3 and worst_transfer < 1e-2

# ---- slowest decay of a bounded ladder: a true rate constant ----
a, b, top, step = 0.5, 1.0, 12.0, 0.02
g = 1 / (1 / a + 1 / b)
levels = (np.arange(int(round(top / step))) + 0.5) * step
gap = np.abs(levels[:, None] - levels[None, :])
coupling = np.exp(-gap * (1 / a + 1 / g) / 2) * step / (a + g)
np.fill_diagonal(coupling, 0)
jumps = np.arange(1, 5000) * step
all_up = np.exp(-jumps / g).sum() * step / (a + g)
down_steps = np.exp(-jumps[:levels.size - 1] / a) * step / (a + g)
all_down = np.concatenate(([0.0], np.cumsum(down_steps)))
decay = eigh(np.diag(all_up + all_down) - coupling, eigvals_only=True,
             subset_by_index=[0, 0])[0]
decay_ratio = decay / (efficiency_formula(a, b) * np.exp(-top / b))
assert abs(decay_ratio - 1) < 5e-3

# ---- silane: bond length and harmonic frequencies ----


def silane(bond):
    s = bond / np.sqrt(3)
    atoms = [("Si", (0, 0, 0)), ("H", (s, s, s)), ("H", (s, -s, -s)),
             ("H", (-s, s, -s)), ("H", (-s, -s, s))]
    return gto.M(atom=atoms, basis="6-31g*", verbose=0)


def field(bond):
    return scf.RHF(silane(bond)).run(conv_tol=1e-11)


bond = minimize_scalar(lambda r: field(r).e_tot, bounds=(1.40, 1.56),
                       method="bounded", options={"xatol": 1e-4}).x
mean_field = field(bond)
assert mean_field.converged
modes_info = thermo.harmonic_analysis(mean_field.mol,
                                      mean_field.Hessian().kernel())
wavenumbers = np.sort(np.real(modes_info["freq_wavenumber"]))
assert wavenumbers.size == 9 and wavenumbers[0] > 500
ev_per_cm = sc.h * sc.c * 100 / sc.e
modes = wavenumbers * ev_per_cm


def ln_density(mode_energies, rotor=0.0):
    """Saddle-point inversion of the partition function, states per eV.

    rotor = 1.5 adds three classical rotations, up to a constant factor.
    """
    inv_t = np.geomspace(100, 1, 800)
    x = inv_t[:, None] * mode_energies
    energy = (mode_energies / np.expm1(x)).sum(1) + rotor / inv_t
    variance = ((mode_energies**2 * np.exp(x) / np.expm1(x)**2).sum(1)
                + rotor / inv_t**2)
    ln_q = -np.log(-np.expm1(-x)).sum(1) - rotor * np.log(inv_t)
    return CubicSpline(energy, ln_q + inv_t * energy
                       - 0.5 * np.log(2 * np.pi * variance))


def growth_factor(ln_rho, threshold, kt):
    start = ln_rho(threshold)
    return quad(lambda x: np.exp(ln_rho(threshold + x * kt) - start - x),
                0, 40, limit=200)[0]


temperature, threshold, a, pressure_torr = 900.0, 2.4, 0.04, 1.0
diameter_nm = 0.45
k_ev = sc.k / sc.e
kt = k_ev * temperature
ln_rho = ln_density(modes)
F = growth_factor(ln_rho, threshold, kt)
b = F * kt
slope = float(ln_rho(threshold, 1))
F_local = 1 / (1 - kt * slope)

# Direct count of harmonic levels on a grid of 1 cm^-1.
n_count = int((threshold + 20 * kt) / ev_per_cm)
count = [0.0] * n_count
count[0] = 1.0
for w in np.rint(wavenumbers).astype(int):
    for i in range(w, n_count):
        count[i] += count[i - w]
grid = np.arange(n_count) * ev_per_cm
tail = grid >= threshold
weights = np.array(count)[tail] * np.exp(-(grid[tail] - threshold) / kt)
density = float(np.exp(ln_rho(threshold)))
count_ratio = density * b / weights.sum()
excess_count = (weights * (grid[tail] - threshold)).sum() / weights.sum()
# Degenerate harmonic levels come in clumps, so a smooth density can agree
# with the count only to several per cent.
assert abs(count_ratio - 1) < 0.10
assert abs(excess_count / b - 1) < 0.10

# ---- silane: full cascade against the closed formula ----


def population(ln_states, kt_value):
    return lambda e: ln_states(e) - e / kt_value


beta_formula = efficiency_formula(a, b)
beta_plain = efficiency_formula(a, kt)
beta_full, energy, h = cascade(population(ln_rho, kt), threshold, b,
                               exponential_down(a))
assert abs(beta_formula / beta_full - 1) < 0.05
assert abs(beta_plain / beta_full - 1) > 0.15
q_vib = np.prod(1 / (1 - np.exp(-modes / kt)))
below = energy < threshold
boltzmann = np.exp(ln_rho(energy[below]) - energy[below] / kt) / q_vib
missing = (boltzmann * (1 - h[below])).sum() * (energy[1] - energy[0])
assert missing < 1e-4

# ---- collision rate, reaction rate and neglected effects ----
mass_silane = mean_field.mol.atom_mass_list(isotope_avg=True).sum()
mass_bath = gto.M(atom="N 0 0 0; N 0 0 1.1",
                  verbose=0).atom_mass_list(isotope_avg=True).sum()
reduced = mass_silane * mass_bath / (mass_silane + mass_bath) * sc.atomic_mass
speed = np.sqrt(8 * sc.k * temperature / (np.pi * reduced))
gas_density = pressure_torr * sc.torr / (sc.k * temperature)
collisions = np.pi * (diameter_nm * 1e-9)**2 * speed * gas_density
fraction = density * b * np.exp(-threshold / kt) / q_vib
rate_strong = collisions * fraction
rate_weak = rate_strong * beta_formula
h_ev = sc.h / sc.e
slowest = 1 / (h_ev * density)


def pressure_loss(ln_states, width):
    def react(e):
        k_micro = np.exp(-ln_states(e)) / h_ev
        return k_micro / (k_micro + collisions)
    pop = population(ln_states, kt)
    low = cascade(pop, threshold, width, exponential_down(a))[0]
    real = cascade(pop, threshold, width, exponential_down(a), react)[0]
    return 1 - real / low


loss = pressure_loss(ln_rho, b)
assert 0 < loss < 0.10
ln_soft = ln_density(0.9 * modes)
F_soft = growth_factor(ln_soft, threshold, kt)
loss_soft = pressure_loss(ln_soft, F_soft * kt)
q_soft = np.prod(1 / (1 - np.exp(-0.9 * modes / kt)))
rate_soft = (collisions * np.exp(ln_soft(threshold) - threshold / kt)
             * F_soft * kt / q_soft * efficiency_formula(a, F_soft * kt))
F_rot = growth_factor(ln_density(modes, 1.5), threshold, kt)
gauss_width = a * np.sqrt(np.pi / 2)
beta_gauss = cascade(population(ln_rho, kt), threshold, b,
                     lambda x: np.exp(-x**2 / (2 * gauss_width**2)))[0]

print("MODEL WITH EXPONENTIAL POPULATION")
print(f"largest residual of steady equation: {worst_residual:.1e}")
print(f"largest relative error of efficiency: {worst_beta:.1e}")
print(f"largest error of population ratio h: {worst_h:.1e}")
print(f"largest error of mean-transfer relation: {worst_transfer:.1e}")
print(f"ladder decay rate / formula: {decay_ratio:.4f}")
print("SILANE, RHF/6-31G*")
print(f"Si-H bond length: {bond / 10:.4f} nm")
print("harmonic wavenumbers (cm^-1):")
print("  " + " ".join(f"{w:.0f}" for w in wavenumbers))
print("INPUTS (rough typical values)")
print(f"temperature: {temperature:.0f} K")
print(f"pressure of N2 bath: {pressure_torr:.1f} Torr")
print(f"threshold E0: {threshold:.2f} eV")
print(f"downward jump energy a: {a:.3f} eV")
print(f"collision diameter: {diameter_nm:.2f} nm")
print("STATE DENSITY AND EFFICIENCY")
print(f"kT: {kt:.5f} eV")
print(f"state density at E0: {density:.3e} per eV")
print(f"slope of ln(density) at E0: {slope:.3f} per eV")
print(f"F_E from integral: {F:.4f}")
print(f"F_E from local slope: {F_local:.4f}")
print(f"b = F_E kT: {b:.5f} eV")
print(f"smooth tail / counted tail: {count_ratio:.3f}")
print(f"mean excess energy, counted: {excess_count:.5f} eV")
print(f"population ratio a/(a+b) at E0: {a / (a + b):.4f}")
print(f"mean transfer per collision near threshold: {-a * a / (a + b):.5f} eV")
print(f"efficiency, formula: {beta_formula:.4f}")
print(f"efficiency, full cascade: {beta_full:.4f}")
print(f"efficiency, formula with F_E = 1: {beta_plain:.4f}")
print("RATES")
print(f"collision rate: {collisions:.3e} per s")
print(f"vibrational partition function: {q_vib:.3f}")
print(f"Boltzmann fraction above E0: {fraction:.3e}")
print(f"strong-collision rate: {rate_strong:.3e} per s")
print(f"weak-collision rate: {rate_weak:.3e} per s")
print("NEGLECTED EFFECTS")
print(f"missing population below E0: {missing:.1e}")
print(f"one-channel reaction rate at E0: {slowest:.3e} per s")
print(f"rate loss at this pressure: {100 * loss:.2f} %")
print(f"same, frequencies times 0.9: {100 * loss_soft:.2f} %")
print(f"weak rate, frequencies times 0.9: {rate_soft:.3e} per s")
print(f"efficiency, frequencies times 0.9: "
      f"{efficiency_formula(a, F_soft * kt):.4f}")
print(f"F_E with active rotation: {F_rot:.4f}")
print(f"efficiency with active rotation: "
      f"{efficiency_formula(a, F_rot * kt):.4f}")
for other in (2.3, 2.5):
    F_other = growth_factor(ln_rho, other, kt)
    print(f"efficiency for E0 = {other:.1f} eV: "
          f"{efficiency_formula(a, F_other * kt):.4f}")
for other in (0.02, 0.08):
    print(f"efficiency for a = {other:.2f} eV: "
          f"{efficiency_formula(other, b):.4f}")
print(f"efficiency, Gaussian jumps of equal mean: {beta_gauss:.4f}")
for other in (800.0, 1000.0):
    kt_other = k_ev * other
    F_other = growth_factor(ln_rho, threshold, kt_other)
    value = efficiency_formula(a, F_other * kt_other)
    full = cascade(population(ln_rho, kt_other), threshold,
                   F_other * kt_other, exponential_down(a))[0]
    assert abs(value / full - 1) < 0.05
    print(f"{other:.0f} K: F_E {F_other:.4f}, formula {value:.4f}, "
          f"cascade {full:.4f}")
print("no test failed")
```

Printed output:

```
MODEL WITH EXPONENTIAL POPULATION
largest residual of steady equation: 4.4e-16
largest relative error of efficiency: 3.7e-04
largest error of population ratio h: 7.1e-05
largest error of mean-transfer relation: 4.4e-04
ladder decay rate / formula: 1.0000
SILANE, RHF/6-31G*
Si-H bond length: 0.1475 nm
harmonic wavenumbers (cm^-1):
  1016 1016 1016 1051 1051 2382 2382 2382 2390
INPUTS (rough typical values)
temperature: 900 K
pressure of N2 bath: 1.0 Torr
threshold E0: 2.40 eV
downward jump energy a: 0.040 eV
collision diameter: 0.45 nm
STATE DENSITY AND EFFICIENCY
kT: 0.07756 eV
state density at E0: 1.272e+06 per eV
slope of ln(density) at E0: 2.472 per eV
F_E from integral: 1.2290
F_E from local slope: 1.2372
b = F_E kT: 0.09531 eV
smooth tail / counted tail: 0.980
mean excess energy, counted: 0.09194 eV
population ratio a/(a+b) at E0: 0.2956
mean transfer per collision near threshold: -0.01182 eV
efficiency, formula: 0.0874
efficiency, full cascade: 0.0868
efficiency, formula with F_E = 1: 0.1158
RATES
collision rate: 7.703e+06 per s
vibrational partition function: 3.190
Boltzmann fraction above E0: 1.382e-09
strong-collision rate: 1.065e-02 per s
weak-collision rate: 9.305e-04 per s
NEGLECTED EFFECTS
missing population below E0: 1.6e-08
one-channel reaction rate at E0: 1.900e+08 per s
rate loss at this pressure: 0.72 %
same, frequencies times 0.9: 1.47 %
weak rate, frequencies times 0.9: 1.497e-03 per s
efficiency, frequencies times 0.9: 0.0867
F_E with active rotation: 1.2855
efficiency with active rotation: 0.0820
efficiency for E0 = 2.3 eV: 0.0865
efficiency for E0 = 2.5 eV: 0.0882
efficiency for a = 0.02 eV: 0.0301
efficiency for a = 0.08 eV: 0.2082
efficiency, Gaussian jumps of equal mean: 0.0844
800 K: F_E 1.1993, formula 0.1063, cascade 0.1058
1000 K: F_E 1.2598, formula 0.0725, cascade 0.0718
no test failed
```
